# Bounding a dopant's interstitial fraction from retarded diffusion under interstitial injection: verification in Python

```python
"""
Result under test: if interstitial injection (s > 1) at fixed defect product
slows a dopant to R = D/D_inert < 1, its interstitial fraction f obeys
    f <= (1 - sqrt(1 - R^2)) / 2.
Symbols: s = C_I/C_I_eq, v = C_V/C_V_eq, p = s*v (p = 1: fixed product),
f = share of the inert diffusivity carried by interstitials.
Widths are standard deviations of a buried Gaussian dopant marker.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm


def ratio(f, s, p=1.0):
    return f * s + (1 - f) * p / s


def bound(R, p=1.0):
    return (1 - np.sqrt(1 - R**2 / p)) / 2


def best_s(R):
    return (1 + np.sqrt(1 - R**2)) / R


# --- Diffusivity law from a capture, migration and release model ---
def slow_decay(s, v):
    """Decay rate of a long-wavelength dopant ripple (proportional to D)."""
    capture_i, capture_v = 1e-5 * s, 3e-5 * v
    release_i, release_v = 1.0, 2.0
    spread_i, spread_v = 1e-4, 2e-4
    rates = np.array([
        [-capture_i - capture_v, release_i, release_v],
        [capture_i, -release_i - spread_i, 0.0],
        [capture_v, 0.0, -release_v - spread_v]])
    return -np.max(np.linalg.eigvals(rates).real)


inert_rate = slow_decay(1, 1)
f_model = slow_decay(1, 0) / inert_rate
law_error = 0.0
for s in (0.3, 1.5, 3.0, 8.0):
    for v in (1 / s, 0.7 / s, 1.4 / s):
        found = slow_decay(s, v) / inert_rate
        expected = f_model * s + (1 - f_model) * v
        law_error = max(law_error, abs(found / expected - 1))
# Finite ripple length and finite pair population leave errors near 1e-4.
assert law_error < 1e-3


# --- Largest f by numerical search, with f found as a root of the law ---
def largest_f(R, p=1.0):
    def minus_f(s):
        return -brentq(lambda f: ratio(f, s, p) - R, -0.01, 1.0, xtol=1e-14)
    low = max(1.0, p / R) * (1 + 1e-6)
    res = minimize_scalar(minus_f, bounds=(low, 20 / R), method="bounded",
                          options={"xatol": 1e-9})
    return -res.fun, res.x


search_error = 0.0
for R in (0.1, 0.3, 0.6, 0.8, 0.9):
    f_top, s_top = largest_f(R)
    search_error = max(search_error, abs(f_top - bound(R)))
    assert abs(s_top / best_s(R) - 1) < 1e-4
    for p in (0.9, 1.1, 1.5):
        assert abs(largest_f(R, p)[0] - bound(R, p)) < 1e-8
assert search_error < 1e-8

# --- Random trials: steady, varying, direct exchange, product above one ---
rng = np.random.default_rng(4)
trial_counts = {}
for kind in ("steady", "varying", "exchange", "excess product"):
    count = 0
    for _ in range(20000):
        f = rng.uniform(0, 0.6)
        s = np.exp(rng.uniform(0, 3, 1))
        exchange, p = 0.0, 1.0
        if kind == "varying":
            s = np.exp(rng.normal(0.8, 0.8, 4))
        if kind == "exchange":
            exchange = rng.uniform(0, 1 - f)
        if kind == "excess product":
            p = rng.uniform(1, 2)
        R = np.mean(f * s + (1 - f - exchange) * p / s + exchange)
        if np.mean(s) > 1 and R < 1:
            count += 1
            assert f <= bound(R) + 1e-10
            if kind == "steady":
                assert f < 1 / (s[0] + 1) + 1e-12
    assert count > 1000
    trial_counts[kind] = count

# The conditions matter: each of these cases breaks the bound.
R_vac = ratio(0.95, 0.5)
assert R_vac < 1 and 0.95 > bound(R_vac)
R_loss = ratio(0.12, 2.4, 0.8)
assert R_loss < 1 and 0.12 > bound(R_loss)

# --- Worked example: model inputs ---
temp = const.zero_Celsius + 1100.0
kT = const.k * temp / const.e
D_inert_cm = 1e-14
D_inert = D_inert_cm * 1e14          # nm^2/s
time = 3600.0
width_0, width_inj = 30.0, 72.0      # nm
width_inert = np.sqrt(width_0**2 + 2 * D_inert * time)


def ratio_from_widths(w_inj, w_inert):
    return (w_inj**2 - width_0**2) / (w_inert**2 - width_0**2)


R_ex = ratio_from_widths(width_inj, width_inert)
f_max = bound(R_ex)
s_max = best_s(R_ex)
s_known = 5.0
f_known = (R_ex * s_known - 1) / (s_known**2 - 1)
part_i, part_v = f_known * s_known, (1 - f_known) / s_known
assert abs(part_i + part_v - R_ex) < 1e-12 and 0 < f_known < f_max

# --- Decaying injection: widths from a finite-difference solution ---
f_true = 0.03


def s_decay(t):
    return 1 + 4 / np.sqrt(1 + t / 600.0)


def solved_width(factor):
    dx, dt = 5.0, 5.0
    x = np.arange(-600, 600 + dx / 2, dx)
    c = np.exp(-x**2 / (2 * width_0**2))
    for step in range(int(round(time / dt))):
        D = D_inert * factor((step + 0.5) * dt)
        c[1:-1] += D * dt / dx**2 * (c[2:] - 2 * c[1:-1] + c[:-2])
    return np.sqrt(np.sum(c * x**2) / np.sum(c))


w_inert_num = solved_width(lambda t: 1.0)
w_decay = solved_width(lambda t: ratio(f_true, s_decay(t)))
R_decay = ratio_from_widths(w_decay, w_inert_num)
R_quad = quad(lambda t: ratio(f_true, s_decay(t)), 0, time)[0] / time
s_mean = quad(s_decay, 0, time)[0] / time
assert abs(w_inert_num - width_inert) < 0.01
assert abs(R_decay - R_quad) < 1e-4
assert f_true < bound(R_decay)

# --- Sizes of neglected effects ---
R_wide = ratio_from_widths(width_inj + 1, width_inert)
E_act = 4.0                          # eV
kT_hot = const.k * (temp + 1) / const.e
shift_1K = np.exp(E_act / kT - E_act / kT_hot) - 1

peak, n_i = 1e18, 1e19               # cm^-3
n_el = brentq(lambda n: n - n_i**2 / n - peak, n_i, 3 * n_i)
n_ratio = n_el / n_i

radius, D_I, C_I_eq = 5e-8, 1e-6, 1e14   # cm, cm^2/s, cm^-3
barrier = 1.0                        # eV
tau_free = 1 / (4 * np.pi * radius * D_I * C_I_eq)
tau_slow = tau_free * np.exp(barrier / kT)


def mean_vacancy_excess(tau):
    return (1 - 1 / s_max) * tau / (s_max * time)


def lag_equations(t, y):
    return [(1 - s_max * y[0]) / tau_slow, y[0] - 1 / s_max]


lag = solve_ivp(lag_equations, (0, time), [1.0, 0.0], method="LSODA",
                rtol=1e-9, atol=1e-11)
excess_num = lag.y[1, -1] / time
assert abs(lag.y[0, -1] * s_max - 1) < 1e-6
assert abs(excess_num / mean_vacancy_excess(tau_slow) - 1) < 1e-4

decay_length = 10000.0               # nm
s_variation = 1 - np.exp(-2 * width_inert / decay_length)
depth = 500.0                        # nm
tail = norm.sf(depth / width_inert)

# --- Output ---
print("TESTS")
print(f"diffusivity law, largest relative error: {law_error:.1e}")
print(f"bound against search, largest error: {search_error:.1e}")
for kind, count in trial_counts.items():
    print(f"random trials with R < 1, {kind}: {count}")
print(f"vacancy injection f=0.95 s=0.5: R = {R_vac:.3f}")
print(f"  formula would give {bound(R_vac):.4f} (violated)")
print(f"vacancy loss f=0.12 s=2.4 p=0.8: R = {R_loss:.4f}")
print(f"  formula would give {bound(R_loss):.4f} (violated)")
print("BOUND TABLE: R, largest f, s where reached")
for R in (0.9, 0.8, 0.6, 0.4, 0.2):
    print(f"  {R:.1f}  {bound(R):.4f}  {best_s(R):.3f}")
print("EXAMPLE")
print(f"temperature: {temp:.2f} K")
print(f"inert diffusivity: {D_inert_cm:.1e} cm2/s")
print(f"anneal time: {time:.0f} s")
print(f"initial width: {width_0:.1f} nm")
print(f"inert width: {width_inert:.1f} nm")
print(f"width under injection: {width_inj:.1f} nm")
print(f"R: {R_ex:.4f}")
print(f"diffusivity under injection: {R_ex * D_inert_cm:.3e} cm2/s")
print(f"sqrt(1-R^2): {np.sqrt(1 - R_ex**2):.4f}")
print(f"largest f: {f_max:.4f} = {100 * f_max:.2f} percent")
print(f"s where reached: {s_max:.3f}")
print(f"smallest possible s: {1 / R_ex:.3f}")
print(f"f if s = {s_known:.1f}: {f_known:.4f}")
print(f"  interstitial part of R: {part_i:.4f}")
print(f"  vacancy part of R: {part_v:.4f}")
print("DECAYING INJECTION")
print(f"true f: {f_true:.3f}")
print(f"s at start, end, mean: {s_decay(0):.2f}, "
      f"{s_decay(time):.2f}, {s_mean:.3f}")
print(f"final width: {w_decay:.2f} nm")
print(f"R from widths, from time average: {R_decay:.4f}, {R_quad:.4f}")
print(f"largest f inferred: {bound(R_decay):.4f}")
print("NEGLECTED EFFECTS")
print(f"injected width +1 nm: R {R_wide:.4f}, bound {bound(R_wide):.4f}")
print(f"D change for 1 K at {E_act:.1f} eV: {100 * shift_1K:.2f} percent")
print(f"  bound if R rises by this: {bound(R_ex * (1 + shift_1K)):.4f}")
print(f"marker peak, n_i: {peak:.1e}, {n_i:.1e} cm-3")
print(f"  n/n_i at peak: {n_ratio:.4f}")
print(f"  bound if R rises by this factor: {bound(R_ex * n_ratio):.4f}")
print(f"capture radius {radius * 1e7:.1f} nm, D_I {D_I:.0e} cm2/s")
print(f"C_I_eq {C_I_eq:.0e} cm-3, barrier {barrier:.1f} eV")
print(f"recombination time, no barrier: {tau_free:.4f} s")
print(f"recombination time, with barrier: {tau_slow:.1f} s")
print(f"  mean excess of v with barrier, no vacancy transport: {excess_num:.5f}")
print(f"bound at p = 0.9: {bound(R_ex, 0.9):.4f}")
print(f"bound at p = 1.1: {bound(R_ex, 1.1):.4f}")
print(f"s decay length: {decay_length / 1000:.0f} um")
print(f"  s change over two inert widths: {100 * s_variation:.2f} percent")
print(f"marker depth {depth:.0f} nm, tail past surface: {tail:.1e}")
print("no test failed")
```

Printed output:

```
TESTS
diffusivity law, largest relative error: 7.2e-05
bound against search, largest error: 5.6e-17
random trials with R < 1, steady: 7164
random trials with R < 1, varying: 5797
random trials with R < 1, exchange: 4037
random trials with R < 1, excess product: 4036
vacancy injection f=0.95 s=0.5: R = 0.575
  formula would give 0.0909 (violated)
vacancy loss f=0.12 s=2.4 p=0.8: R = 0.5813
  formula would give 0.0932 (violated)
BOUND TABLE: R, largest f, s where reached
  0.9  0.2821  1.595
  0.8  0.2000  2.000
  0.6  0.1000  3.000
  0.4  0.0417  4.791
  0.2  0.0101  9.899
EXAMPLE
temperature: 1373.15 K
inert diffusivity: 1.0e-14 cm2/s
anneal time: 3600 s
initial width: 30.0 nm
inert width: 90.0 nm
width under injection: 72.0 nm
R: 0.5950
diffusivity under injection: 5.950e-15 cm2/s
sqrt(1-R^2): 0.8037
largest f: 0.0981 = 9.81 percent
s where reached: 3.031
smallest possible s: 1.681
f if s = 5.0: 0.0823
  interstitial part of R: 0.4115
  vacancy part of R: 0.1835
DECAYING INJECTION
true f: 0.030
s at start, end, mean: 5.00, 2.51, 3.194
final width: 62.03 nm
R from widths, from time average: 0.4093, 0.4093
largest f inferred: 0.0438
NEGLECTED EFFECTS
injected width +1 nm: R 0.6151, bound 0.1058
D change for 1 K at 4.0 eV: 2.49 percent
  bound if R rises by this: 0.1037
marker peak, n_i: 1.0e+18, 1.0e+19 cm-3
  n/n_i at peak: 1.0512
  bound if R rises by this factor: 0.1099
capture radius 0.5 nm, D_I 1e-06 cm2/s
C_I_eq 1e+14 cm-3, barrier 1.0 eV
recombination time, no barrier: 0.0159 s
recombination time, with barrier: 74.5 s
  mean excess of v with barrier, no vacancy transport: 0.00457
bound at p = 0.9: 0.1106
bound at p = 1.1: 0.0882
s decay length: 10 um
  s change over two inert widths: 1.78 percent
marker depth 500 nm, tail past surface: 1.4e-08
no test failed
```
